# The g values of a tetragonal t2g^5 Kramers doublet

## Problem

A low-spin $d^5$ ion has five electrons in its $t_{2g}$ orbitals. A tetragonal field separates $xy$ from the degenerate pair $xz,yz$ by

$$\delta=\varepsilon(xy)-\varepsilon(xz,yz),$$

where $\varepsilon$ are electron orbital energies. The spin-orbit coupling is $\zeta\,\mathbf l\cdot\mathbf s$ with $\zeta>0$, and $x=\delta/\zeta$. The coupling to a magnetic field is $\mu_B\mathbf B\cdot\mathbf m$ with $\mathbf m=\kappa\mathbf l+2\mathbf s$. The factor $\kappa$ describes a reduction of the orbital moment by covalency, and $\kappa=1$ means no reduction. Angular momenta are in units of $\hbar$.

1. Find $g_\parallel$ and $g_\perp$ of the ground doublet as functions of $x$ and $\kappa$.
2. For $\kappa=1$, discuss the cubic point, the strong-field limits and any zero or maximum.
3. Eliminate $x$ to obtain a relation between the two g values.
4. Evaluate the results for $\zeta=0.40$ eV, $\delta=0.10$ eV, $\kappa=1$.
5. What does the relation test if $\kappa$ is unknown and only $|g_\parallel|$ is measured?
6. How does mixing with the $e_g$ orbitals violate the relation?

## Solution

### 1. The doublet and its g values

**Reduction to one electron.** Five electrons in six spin-orbitals leave one hole. The six possible states form a single orbital triplet with spin ½. A repulsion with cubic symmetry therefore shifts all six equally and drops out. Tetragonal corrections to the repulsion are taken to be absorbed in $\delta$.

The energy is lowest when the hole lies in the highest Kramers pair $\phi,\tilde\phi$ of the one-electron Hamiltonian. The lower pairs are filled, and time reversal makes the moments within each cancel. The g tensor is thus that of one electron in the highest pair.

**Matrix elements.** Let $d_m$ be the spherical $d$ functions. Then

$$xy=-\frac{i}{\sqrt2}(d_2-d_{-2}),\qquad x^2-y^2=\frac{1}{\sqrt2}(d_2+d_{-2}),$$

while $d_{\pm1}$ span $xz,yz$. Since $l_+d_{-2}=2d_{-1}$ and $l_-d_2=2d_1$,

$$l_+\,xy=i\sqrt2\,d_{-1},\qquad l_-\,xy=-i\sqrt2\,d_1,\qquad l_z\,xy=-2i\,(x^2-y^2).$$

The last result lies outside $t_{2g}$, so $l_z$ has no diagonal element in $xy$.

Write $\mathbf l\cdot\mathbf s=l_zs_z+\tfrac12(l_+s_-+l_-s_+)$. Within $t_{2g}$, $xy\!\uparrow$ couples only to $d_{-1}\!\downarrow$, through $\tfrac12l_+s_-\,xy\!\uparrow=(i/\sqrt2)\,d_{-1}\!\downarrow$. The diagonal element of $l_zs_z$ in $d_{-1}\!\downarrow$ is $(-1)(-\tfrac12)=\tfrac12$. In the basis $xy\!\uparrow$, $i\,d_{-1}\!\downarrow$ the Hamiltonian is

$$\begin{pmatrix}\delta&\zeta/\sqrt2\\ \zeta/\sqrt2&\zeta/2\end{pmatrix}.$$

The function $d_1\!\downarrow$ stands alone at $-\zeta/2$. Time reversal supplies the partners of these three states.

**Energies and amplitudes.** The roots of the block are

$$E_\pm=\frac{\delta+\zeta/2}{2}\pm\sqrt{\frac{(\delta-\zeta/2)^2}{4}+\frac{\zeta^2}{2}}
=\frac{\delta+\zeta/2}{2}\pm\frac{\zeta S}{4},$$

$$S=\sqrt{(2x-1)^2+8}=\sqrt{4x^2-4x+9}.$$

The upper root of a symmetric matrix is not below either diagonal element, so $E_+\ge\zeta/2>-\zeta/2$. The hole is therefore in the $E_+$ pair for every $\delta$. Its state is

$$\phi=a\,xy\!\uparrow+\,ib\,d_{-1}\!\downarrow,\qquad a,b>0,\quad a^2+b^2=1.$$

For the upper root, $a^2-b^2$ is half the difference of the diagonal elements divided by $\zeta S/4$, and $2ab$ is the off-diagonal element divided by $\zeta S/4$:

$$a^2-b^2=\frac{2x-1}{S},\qquad 2ab=\frac{2\sqrt2}{S}.$$

**Parallel moment.** The diagonal elements of $\kappa l_z+2s_z$ are $1$ in $xy\!\uparrow$ and $-\kappa-1$ in $d_{-1}\!\downarrow$. With $g_\parallel=2\langle\phi|m_z|\phi\rangle$,

$$g_\parallel=2a^2-2(1+\kappa)b^2.$$

**Perpendicular moment.** Time reversal conjugates amplitudes and takes $d_m\to(-1)^md_{-m}$, $\uparrow\to\downarrow$, $\downarrow\to-\uparrow$. Hence

$$\tilde\phi=a\,xy\!\downarrow-\,ib\,d_1\!\uparrow .$$

In $\langle\phi|m_x|\tilde\phi\rangle$ the spin part $2s_x$ connects the two $xy$ terms and gives $a^2$; it gives nothing between the orthogonal $d_{-1}$ and $d_1$. The orbital part conserves spin. Using $\langle xy|l_x|d_1\rangle=\langle d_{-1}|l_x|xy\rangle=i/\sqrt2$, it gives

$$\kappa\left[a(-ib)\frac{i}{\sqrt2}+(-ib)a\frac{i}{\sqrt2}\right]=\sqrt2\,\kappa ab .$$

The magnitude $G=|g_\perp|$ is twice the total:

$$G=2a^2+2\sqrt2\,\kappa ab .$$

The same calculation for $y$ gives $-i$ times the $x$ element, as for a spin ½, so $g_x=g_y=G$ in this basis.

**Signs.** Rotating the labels of the doublet by $\pi$ about $z$ reverses $g_x$ and $g_y$ together. Their individual signs are conventional, but the product $g_xg_yg_z=G^2g_\parallel$ is not. The sign of $g_\parallel$ used here is the sign of this product.

Inserting $a^2,b^2=\tfrac12[1\pm(2x-1)/S]$ and $2ab=2\sqrt2/S$ gives

$$g_\parallel=-\kappa+(2+\kappa)\frac{2x-1}{S},\qquad
G=1+\frac{2x-1+4\kappa}{S}.$$

### 2. Limits and special points for $\kappa=1$

With $u=2x-1$ and $S=\sqrt{u^2+8}$,

$$g_\parallel=-1+\frac{3u}{S},\qquad G=1+\frac{u+4}{S}.$$

**Cubic point.** At $x=0$, $u=-1$ and $S=3$, so $g_\parallel=-2$ and $G=2$. By the freedom of sign above, this is an isotropic $g=-2$. It has the magnitude of a free spin, but the hole is only one third $xy$ and has a large orbital moment. The derivatives are

$$\frac{dg_\parallel}{dx}=\frac{48}{S^3}=\frac{16}{9},\qquad
\frac{dG}{dx}=\frac{2(8-4u)}{S^3}=\frac{8}{9}.$$

To first order, $|g_\parallel|$ falls twice as fast as $G$ rises, so $|g_\parallel|+2G$ stays at 6.

**Strong fields.** For $x\to+\infty$ the hole is in $xy$, whose orbital moment is quenched, and $(g_\parallel,G)\to(2,2)$. The leading correction is $G\simeq2+2/x$. For $x\to-\infty$ the hole is in $d_{-1}\!\downarrow$ and its partner. Orbital and spin moments add along the axis, while no transverse moment connects the partners. Then $(g_\parallel,G)\to(-4,0)$, with $G\simeq2/|x|$.

**Zero and maximum.** The condition $g_\parallel=0$ means $3u=S$, hence $u=1$ and $x=1$. The derivative of $G$ vanishes at $u=2$, or $x=3/2$, where $G=1+6/\sqrt{12}=1+\sqrt3\approx2.732$.

| $x$ | $g_\parallel$ | $G$ |
|---:|---:|---:|
| −5 | −3.905 | 0.384 |
| −1 | −3.183 | 1.243 |
| 0 | −2.000 | 2.000 |
| 0.5 | −1.000 | 2.414 |
| 1 | 0.000 | 2.667 |
| 2 | 1.183 | 2.698 |
| 5 | 1.862 | 2.378 |

### 3. The relation between the g values

Substituting $b^2=1-a^2$ in $g_\parallel$ gives $g_\parallel=2(2+\kappa)a^2-2(1+\kappa)$, so

$$a^2=\frac{g_\parallel+2+2\kappa}{2(2+\kappa)},\qquad
b^2=\frac{2-g_\parallel}{2(2+\kappa)}.$$

Now multiply $G-2a^2=2\sqrt2\,\kappa ab$ by $2+\kappa$ and square:

$$\left[(2+\kappa)G-g_\parallel-2-2\kappa\right]^2
=2\kappa^2(g_\parallel+2+2\kappa)(2-g_\parallel).$$

The bracket must be positive because $a,b,\kappa>0$. For $\kappa=1$ this is

$$(3G-g_\parallel-4)^2=2(g_\parallel+4)(2-g_\parallel).$$

The left side expands to $9G^2-6Gg_\parallel-24G+g_\parallel^2+8g_\parallel+16$ and the right side to $16-4g_\parallel-2g_\parallel^2$. Subtracting and dividing by 3 gives the test relation

$$R\equiv3G^2+g_\parallel^2-2Gg_\parallel-8G+4g_\parallel=0 .$$

This is an ellipse. The physical arc runs from $(g_\parallel,G)=(-4,0)$ through $(-2,2)$ to $(2,2)$ as $x$ increases. Neither $\delta$ nor $\zeta$ is needed to apply the relation. The positive square root predicts $G$ directly:

$$G=\tfrac13\left[g_\parallel+4+\sqrt{2(g_\parallel+4)(2-g_\parallel)}\right].$$

### 4. Numerical example

The round model parameters give $x=0.10/0.40=0.25$ and $S=\sqrt{0.25-1+9}=2.8723$. Therefore

$$g_\parallel=-1+\frac{3(-0.5)}{2.8723}=-1.522,\qquad
G=1+\frac{3.5}{2.8723}=2.219 .$$

The hole is 41.3% $xy$ and 58.7% $xz,yz$. The pair energies are $0.150\pm0.287$ eV, that is 0.437 and −0.137 eV, and −0.200 eV. Moving the hole out of the top pair costs 0.574 or 0.637 eV. In a field of 1 T the ground doublet splits by $|g|\mu_BB$: $8.81\times10^{-5}$ eV along the axis and $1.284\times10^{-4}$ eV across it.

The terms of $R$, in the order written above, are

$$14.766+2.317+6.754-17.748-6.089=0.000 .$$

### 5. Unknown $\kappa$ and unknown sign

With $\kappa$ free, the two g values determine the two unknowns $\kappa$ and $x$. A solution then does not by itself confirm the model; one can only ask whether the resulting parameters are reasonable. Put $A=G-2$ and $B=2G-g_\parallel-2$. The general relation becomes a cubic equation for $\kappa$,

$$(A\kappa+B)^2=2\kappa^2(2-g_\parallel)(g_\parallel+2+2\kappa),$$

with $\kappa>0$ and $A\kappa+B>0$. Then $c=(g_\parallel+\kappa)/(2+\kappa)$ equals $u/\sqrt{u^2+8}$, and solving for $u$ gives

$$x=\frac12+\frac{\sqrt2\,c}{\sqrt{1-c^2}} .$$

As an illustration, the formulas of part 1 with $\kappa=0.8$ and $x=0.25$ give $|g_\parallel|=1.287$ and $G=1.940$. Suppose that only these two magnitudes are known.

- If $g_\parallel=-1.287$, the relation with $\kappa=1$ predicts $G=2.312$. The cubic equation returns $\kappa=0.800$, $x=0.250$.
- If $g_\parallel=+1.287$, the relation with $\kappa=1$ predicts $G=2.677$. The cubic equation returns $\kappa=0.249$, $x=1.823$.

The test with $\kappa=1$ fails for both signs, although the states are purely $t_{2g}$. The failure comes from the reduced orbital moment. Two parameter sets reproduce the data, and both have positive $\delta$, so knowing the sign of the distortion would not separate them. The sign of $g_\parallel$, or independent knowledge of $\kappa$ or $|x|$, would.

### 6. Mixing with $e_g$

Place both $e_g$ orbitals at energy $D$ above $xz,yz$, with $D\gg\zeta,|\delta|$, and keep $\kappa=1$. This part treats independent electrons; repulsion in the full $d$ shell is left out.

**The admixture.** Spin-orbit coupling connects $\phi$ to $(x^2-y^2)\!\uparrow$. The $xy$ part contributes $-i\zeta a$ through $l_zs_z$. The other part contributes $i\zeta b/\sqrt2$, because $\tfrac12l_-s_+d_{-1}\!\downarrow=d_{-2}\!\uparrow$. There is no coupling to $z^2$. First-order perturbation theory divides the sum by $-D$, so the admixed amplitude is $i\eta$ with

$$\eta=\frac{\zeta}{D}\left(a-\frac{b}{\sqrt2}\right).$$

The partner $\tilde\phi$ acquires $-i\eta\,(x^2-y^2)\!\downarrow$.

**Changes of g.** From $l_z(x^2-y^2)=2i\,xy$,

$$\Delta g_\parallel=4\,\mathrm{Re}[\,i\eta\cdot2ia\,]=-8\eta a .$$

In the transverse element, $\langle x^2-y^2|l_x|d_{\pm1}\rangle=1/\sqrt2$. The two cross terms are each $(-i\eta)(-ib)/\sqrt2=-\eta b/\sqrt2$, so

$$\Delta G=-2\sqrt2\,\eta b .$$

The admixture also produces energy shifts of order $\zeta^2/D$ within $t_{2g}$, which change $a$ and $b$ by order $\zeta/D$. That change moves the point along the ellipse and does not contribute to $R$ at first order.

**Change of R.** On the ellipse,

$$\frac{\partial R}{\partial g_\parallel}=2g_\parallel-2G+4=4a^2-4b^2-4\sqrt2\,ab,$$

$$\frac{\partial R}{\partial G}=6G-2g_\parallel-8=12\sqrt2\,ab,$$

where $a^2+b^2=1$ was used. Consequently

$$\begin{aligned}
R&\simeq-\eta\left[8a(4a^2-4b^2-4\sqrt2ab)+48ab^2\right]\\
&=-16a\eta\,(2a^2-2\sqrt2ab+b^2)\\
&=-8\sqrt2\,\frac{\zeta}{D}\,a(\sqrt2a-b)^3 .
\end{aligned}$$

At the cubic point $b=\sqrt2a$. The admixture $\eta$ vanishes there, and the first-order $R$ vanishes as its cube.

**Finite $D$.** Diagonalizing the ten-spin-orbital Hamiltonian with $D=3.00$ eV and $\zeta=0.40$ eV gives:

| $\delta$ (eV) | $g_\parallel$ | $G$ | $R$ | first order |
|---:|---:|---:|---:|---:|
| −0.40 | −2.959 | 1.416 | −0.015 | +0.038 |
| 0.10 | −1.658 | 2.159 | −0.008 | −0.003 |
| 0.40 | −0.627 | 2.498 | −0.244 | −0.237 |
| 0.80 | +0.119 | 2.530 | −1.150 | −1.184 |

The first-order formula works well for the two larger positive splittings. At $\delta=-0.40$ eV it has the wrong sign: its coefficient is small there, and higher orders in $\zeta/D=0.13$ outweigh it.

That row also shows how little a small $R$ may prove. Mixing has moved $g_\parallel$ from −3.183 to −2.959, yet the point remains close to the ellipse. A pure $t_{2g}$ fit returns $\kappa=0.999$, which looks ideal, but $x=-0.72$ instead of the true −1. At $\delta=0.80$ eV the fit returns $\kappa=0.891$ and $x=1.03$ instead of 1 and 2, so $e_g$ mixing imitates a covalent reduction.

Very small residuals also depend on the spin factor. Replacing 2 by the free-electron value 2.00232 in the example of part 4 gives $R=+0.009$, comparable in size with the $e_g$ effect at the same $\delta$.

The relation is therefore a necessary condition for a pure $t_{2g}$ doublet with axial symmetry, $\kappa=1$ and spin factor 2. A clear violation rules out that combination without saying which assumption failed. Agreement does not exclude $e_g$ mixing or guarantee the fitted $\delta/\zeta$.
